# Why HEMT Gate Capacitance Does Not Simply Add the Electron Centroid: verification in Python

```python
"""Gate capacitance of a HEMT channel with a Fang-Howard wavefunction.

Result under test, for psi(z) = sqrt(b^3/2) z exp(-b z/2), z > 0:
  centroid = 3/b,  b^3 = 12 m e^2 (N + 11 n/32) / (eps_s hbar^2)
  1/C = d/eps_b + shape/eps_s + filling/eps_s          (per area)
  shape = (11/96) (6 - w) (3/b),  w = (11 n/32)/(N + 11 n/32)
  filling = eps_s pi hbar^2/(m e^2) / (1 - exp(-n/(D kT)))
n: electron sheet density; e N/eps_s: fixed back field; d: barrier thickness;
eps_b, eps_s: permittivities of barrier and channel; D = m/(pi hbar^2).
Internal units: eV and nm. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, simpson, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

HBAR2 = const.hbar**2 / const.m_e / const.e * 1e18      # hbar^2/m_e, eV nm^2
COULOMB = const.e / const.epsilon_0 * 1e9               # e^2/eps_0, eV nm
MASS, EPS_S, EPS_B = 0.20, 10.0, 9.8
THICKNESS, TEMPERATURE = 20.0, 300.0
KT = const.k * TEMPERATURE / const.e
DENSITY = 0.05                                         # nm^-2
BACK_FIELD = 0.03                                      # V/nm
BACK = BACK_FIELD * EPS_S / COULOMB                    # nm^-2
OFFSET, POLARIZATION, GAP = 0.42, 0.12, 3.4            # eV, nm^-2, eV
S = COULOMB / EPS_S


def fang_howard(n, back, mass=MASS):
    """Closed formulas: b, centroid, kinetic energy, level, lengths."""
    effective = back + 11 * n / 32
    b = (12 * mass * S * effective / HBAR2) ** (1 / 3)
    kinetic = HBAR2 * b**2 / (8 * mass)
    level = kinetic + 3 * S * back / b + 33 * S * n / (16 * b)
    w = 11 * n / 32 / effective
    shape = 11 / 96 * (6 - w) * 3 / b
    states = mass / (np.pi * HBAR2)
    filling = 1 / (S * states * (1 - np.exp(-n / (states * KT))))
    return dict(b=b, centroid=3 / b, kinetic=kinetic, level=level, w=w,
                shape=shape, filling=filling, total=shape + filling)


def fermi_above_level(n):
    return KT * np.log(np.expm1(n * np.pi * HBAR2 / (MASS * KT)))


# ---- Moments of the trial density by direct quadrature ----
def cloud(z, b):
    return b**3 / 2 * z**2 * np.exp(-b * z)


def pair_mean(function, b):
    """Mean over two positions of a symmetric function, smaller one first."""
    return 2 * dblquad(lambda small, large: cloud(small, b) * cloud(large, b)
                       * function(small, large), 0, 50 / b, 0, lambda z: z)[0]


def form_factor(q, b):
    x = q / b
    return (1 + 9 * x / 8 + 3 * x**2 / 8) / (1 + x)**3


b_test = 1.3
assert abs(quad(cloud, 0, 50, args=(b_test,))[0] - 1) < 1e-7
mean_z = quad(lambda z: z * cloud(z, b_test), 0, 50)[0]
assert abs(mean_z * b_test - 3) < 1e-6
mean_min = pair_mean(lambda small, large: small, b_test)
assert abs(mean_min * b_test - 33 / 16) < 1e-6
for q in (0.3, 2.0):
    direct = pair_mean(lambda small, large: np.exp(-q * (large - small)), b_test)
    assert abs(direct - form_factor(q, b_test)) < 1e-6


# ---- Variational state and gate voltage from their definitions ----
def trial_terms(b):
    """Kinetic energy, mean z, mean and total electron potential per density."""
    z = np.linspace(0, 40 / b, 4001)
    u = z * np.exp(-b * z / 2)
    u /= np.sqrt(simpson(u**2, x=z))
    slope = np.gradient(u, z, edge_order=2)
    beyond = 1 - cumulative_trapezoid(u**2, z, initial=0)
    potential = S * cumulative_trapezoid(beyond, z, initial=0)
    return (HBAR2 / (2 * MASS) * simpson(slope**2, x=z), simpson(z * u**2, x=z),
            simpson(u**2 * potential, x=z), potential[-1])


def numerical_state(n, back):
    def energy(b):
        kinetic, z_mean, repulsion, _ = trial_terms(b)
        return kinetic + S * back * z_mean + n * repulsion / 2
    b = minimize_scalar(energy, bounds=(0.2, 4), method="bounded",
                        options={"xatol": 1e-9}).x
    kinetic, z_mean, repulsion, drop = trial_terms(b)
    return b, kinetic + S * back * z_mean + n * repulsion, n * drop


def numerical_fermi(n):
    """Invert the integral of the constant state density times Fermi function."""
    def excess(mu):
        top = max(mu, 0) + 40 * KT
        integral = quad(lambda e: expit((mu - e) / KT), 0, top,
                        epsabs=1e-12, epsrel=1e-11, limit=200)[0]
        return MASS / (np.pi * HBAR2) * integral - n
    return brentq(excess, -0.5, 1.0, xtol=1e-13)


def gate_energy(n, back):
    return (COULOMB * n * THICKNESS / EPS_B + numerical_state(n, back)[1]
            + numerical_fermi(n))


for n, back in ((DENSITY, BACK), (0.01, BACK), (DENSITY, 0.0), (0.002, 0.08)):
    formula = fang_howard(n, back)
    b_num, level_num, drop_num = numerical_state(n, back)
    assert abs(b_num / formula["b"] - 1) < 2e-4        # grid error
    assert abs(level_num / formula["level"] - 1) < 2e-4
    assert abs(drop_num / (S * n * formula["centroid"]) - 1) < 2e-4
    assert abs(numerical_fermi(n) - fermi_above_level(n)) < 1e-8
    step = 0.01 * n
    level_slope = (numerical_state(n + step, back)[1]
                   - numerical_state(n - step, back)[1]) / (2 * step)
    assert abs(level_slope / S / formula["shape"] - 1) < 1e-3
    inverse_c = (gate_energy(n + step, back)
                 - gate_energy(n - step, back)) / (2 * step)
    expected = THICKNESS * EPS_S / EPS_B + formula["total"]
    assert abs(inverse_c / S / expected - 1) < 1e-3    # finite differences


# ---- Self-consistent Schroedinger-Poisson solution on a grid ----
def hartree(n, levels, barrier=False):
    h, depth = 0.05, 35.0
    start = -THICKNESS if barrier else 0.0
    z = start + h * np.arange(round((depth - start) / h) + 1)
    middle = (z[1:] + z[:-1]) / 2
    eps = np.where(middle < 0, EPS_B, EPS_S)
    fixed = np.where(middle < 0, BACK - POLARIZATION, BACK)
    origin = np.argmin(abs(z))
    wall = np.zeros_like(z)
    if barrier:
        wall[:origin] = OFFSET
        wall[origin] = OFFSET / 2
    states = MASS / (np.pi * HBAR2)

    def poisson(rho):
        pieces = h * (rho[1:] + rho[:-1]) / 2
        beyond = np.append(np.cumsum(pieces[::-1])[::-1], 0.0)
        slope = COULOMB / eps * (fixed + (beyond[1:] + beyond[:-1]) / 2)
        potential = np.append(0.0, np.cumsum(slope * h))
        return potential - potential[origin]

    rho = n * np.where(z > 0, cloud(np.maximum(z, 0), fang_howard(n, BACK)["b"]), 0)
    potential = poisson(rho)
    off = np.full(len(z) - 3, -HBAR2 / (2 * MASS * h**2))
    for _ in range(500):
        diagonal = HBAR2 / (MASS * h**2) + (potential + wall)[1:-1]
        energy, vector = eigh_tridiagonal(diagonal, off, select="i",
                                          select_range=(0, levels - 1))

        def filled(mu):
            return states * KT * np.logaddexp(0, (mu - energy) / KT)
        mu = brentq(lambda m: filled(m).sum() - n, energy[0] - 1, energy[0] + 2,
                    xtol=1e-13)
        rho = np.zeros_like(z)
        rho[1:-1] = vector**2 @ filled(mu) / h
        change = poisson(rho) - potential
        if np.max(abs(change)) < 1e-8:
            break
        potential = potential + 0.2 * change
    else:
        raise AssertionError("self-consistency not reached")
    return dict(mu=mu, energy=energy, filled=filled(mu), z=z, rho=rho,
                potential=potential, h=h)


def grid_length(levels, barrier=False):
    """Channel-equivalent length added to the barrier, from the gate voltage."""
    step = 0.02 * DENSITY
    values = []
    for n in (DENSITY - step, DENSITY + step):
        state = hartree(n, levels, barrier)
        values.append(state["mu"] - state["potential"][0])
    length = (values[1] - values[0]) / (2 * step * S)
    return length - (THICKNESS * EPS_S / EPS_B if barrier else 0)


main = fang_howard(DENSITY, BACK)
single = hartree(DENSITY, 1)
single_centroid = np.sum(single["z"] * single["rho"]) * single["h"] / DENSITY
single_total = grid_length(1)
electron_part = single["potential"] - S * BACK * single["z"]
exact_energy = (single["energy"][0] - np.sum(single["rho"] * electron_part)
                * single["h"] / (2 * DENSITY))
trial_energy = main["level"] - 33 * S * DENSITY / (32 * main["b"])
assert trial_energy > exact_energy                    # variational bound
assert abs(main["centroid"] / single_centroid - 1) < 0.10   # trial-function error
assert abs(main["total"] / single_total - 1) < 0.10

many = hartree(DENSITY, 10)
many_total = grid_length(10)
many_centroid = np.sum(many["z"] * many["rho"]) * many["h"] / DENSITY
soft = hartree(DENSITY, 10, True)
soft_total = grid_length(10, True)
in_barrier = np.sum(soft["rho"][soft["z"] < 0]) * soft["h"] / DENSITY
assert many["filled"][-1] < 1e-4 * DENSITY             # enough subbands kept


# ---- Exchange at zero temperature, with fixed cloud shape ----
def exchange_length(n, b=None):
    def per_area(density):
        k_fermi = np.sqrt(2 * np.pi * density)

        def integrand(x):
            overlap = 2 / np.pi * (np.arccos(x) - x * np.sqrt(1 - x * x))
            return overlap * (1 if b is None else form_factor(2 * k_fermi * x, b))
        return (-density * k_fermi * S / (4 * np.pi)
                * quad(integrand, 0, 1, epsabs=1e-12, epsrel=1e-12)[0])
    step = 0.02 * n
    return (per_area(n + step) - 2 * per_area(n) + per_area(n - step)) / step**2 / S


sheet_exchange = exchange_length(DENSITY)
assert abs(sheet_exchange * 4 * np.pi / -np.sqrt(2 / (np.pi * DENSITY)) - 1) < 1e-3
cloud_exchange = exchange_length(DENSITY, main["b"])

fermi = fermi_above_level(DENSITY)
heavier = MASS * (1 + 2 * (main["kinetic"] + fermi) / GAP)   # two-band estimate
heavy_total = fang_howard(DENSITY, BACK, heavier)["total"]
flat = fang_howard(DENSITY, 0.0)
flat_excess = flat["level"] + fermi - S * DENSITY * flat["centroid"]
low = fang_howard(0.01, BACK)


def capacitance(length):
    """Per area in uF/cm^2, for an added channel-equivalent length in nm."""
    return const.epsilon_0 / ((THICKNESS / EPS_B + length / EPS_S) * 1e-9) * 100


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough typical GaN channel, AlGaN barrier)")
show("effective mass / electron mass", MASS, digits=2)
show("relative permittivity, channel", EPS_S, digits=1)
show("relative permittivity, barrier", EPS_B, digits=1)
show("barrier thickness", THICKNESS, "nm", 1)
show("temperature", TEMPERATURE, "K", 0)
show("electron density n", DENSITY * 100, "10^12 cm^-2", 2)
show("back field", BACK_FIELD * 10, "MV/cm", 2)
show("band offset (finite-barrier check)", OFFSET, "eV", 2)
show("polarization charge / e (same check)", POLARIZATION * 100, "10^12 cm^-2", 1)
show("band gap (mass check)", GAP, "eV", 1)
print("FANG-HOWARD RESULT")
show("back-field density N", BACK * 100, "10^12 cm^-2")
show("b", main["b"], "nm^-1", 4)
show("centroid 3/b", main["centroid"], "nm")
show("w", main["w"], digits=4)
show("kinetic energy along z", main["kinetic"], "eV", 4)
show("subband level E0", main["level"], "eV", 4)
show("Fermi level above E0", fermi, "eV", 4)
show("electron-made potential drop", S * DENSITY * main["centroid"], "eV", 4)
show("shape length", main["shape"], "nm")
show("shape length / centroid", main["shape"] / main["centroid"], digits=4)
show("filling length", main["filling"], "nm")
show("total added length", main["total"], "nm")
print("CAPACITANCE PER AREA")
show("sheet at interface", capacitance(0), "uF/cm^2", 4)
show("derived formula", capacitance(main["total"]), "uF/cm^2", 4)
show("centroid rule", capacitance(main["centroid"]), "uF/cm^2", 4)
show("centroid plus filling", capacitance(main["centroid"] + main["filling"]),
     "uF/cm^2", 4)
show("reduction from sheet value",
     100 * (1 - capacitance(main["total"]) / capacitance(0)), "%", 2)
print("LOW DENSITY, n = %.2f 10^12 cm^-2, same back field" % (0.01 * 100))
show("centroid", low["centroid"], "nm")
show("shape length", low["shape"], "nm")
show("filling length", low["filling"], "nm")
show("total added length", low["total"], "nm")
print("CHECKS AND NEGLECTED EFFECTS at the main density")
show("one-subband grid centroid", single_centroid, "nm")
show("one-subband grid total length", single_total, "nm")
show("many-subband centroid", many_centroid, "nm")
show("many-subband total length", many_total, "nm")
show("second level above first", many["energy"][1] - many["energy"][0], "eV", 4)
show("electrons in upper subbands", 100 * many["filled"][1:].sum() / DENSITY, "%", 2)
show("finite-barrier, many-subband length", soft_total, "nm")
show("electrons inside barrier, without the interface grid point", 100 * in_barrier, "%", 2)
show("exchange length, thin sheet, 0 K", sheet_exchange, "nm")
show("exchange length, Fang-Howard cloud, 0 K", cloud_exchange, "nm")
show("heavier mass from nonparabolicity", heavier, "electron masses", 4)
show("total length with heavier mass", heavy_total, "nm")
show("channel field at interface", S * (DENSITY + BACK) * 10, "MV/cm")
show("no back field, Fang-Howard estimate: Fermi level minus deep band edge", flat_excess, "eV", 4)
print("no test failed")
```

Running it gives:

```
INPUTS (rough typical GaN channel, AlGaN barrier)
effective mass / electron mass: 0.20
relative permittivity, channel: 10.0
relative permittivity, barrier: 9.8
barrier thickness: 20.0 nm
temperature: 300 K
electron density n: 5.00 10^12 cm^-2
back field: 0.30 MV/cm
band offset (finite-barrier check): 0.42 eV
polarization charge / e (same check): 12.0 10^12 cm^-2
band gap (mass check): 3.4 eV
FANG-HOWARD RESULT
back-field density N: 1.658 10^12 cm^-2
b: 1.2439 nm^-1
centroid 3/b: 2.412 nm
w: 0.5090
kinetic energy along z: 0.0737 eV
subband level E0: 0.2961 eV
Fermi level above E0: 0.0572 eV
electron-made potential drop: 0.2182 eV
shape length: 1.517 nm
shape length / centroid: 0.6292
filling length: 0.734 nm
total added length: 2.251 nm
CAPACITANCE PER AREA
sheet at interface: 0.4339 uF/cm^2
derived formula: 0.3907 uF/cm^2
centroid rule: 0.3880 uF/cm^2
centroid plus filling: 0.3759 uF/cm^2
reduction from sheet value: 9.94 %
LOW DENSITY, n = 1.00 10^12 cm^-2, same back field
centroid: 2.871 nm
shape length: 1.917 nm
filling length: 1.785 nm
total added length: 3.702 nm
CHECKS AND NEGLECTED EFFECTS at the main density
one-subband grid centroid: 2.261 nm
one-subband grid total length: 2.242 nm
many-subband centroid: 2.320 nm
many-subband total length: 2.225 nm
second level above first: 0.1258 eV
electrons in upper subbands: 2.84 %
finite-barrier, many-subband length: 1.412 nm
electrons inside barrier, without the interface grid point: 5.65 %
exchange length, thin sheet, 0 K: -0.284 nm
exchange length, Fang-Howard cloud, 0 K: -0.118 nm
heavier mass from nonparabolicity: 0.2154 electron masses
total length with heavier mass: 2.176 nm
channel field at interface: 1.205 MV/cm
no back field, Fang-Howard estimate: Fermi level minus deep band edge: 0.0187 eV
no test failed
```
